# Why Fick's law stays exact in a short one-speed flux channel

**Question.** Carriers are injected into a field-free channel that is much shorter than the mean distance they travel before being turned back. Most cross without a single reversal. Why does the one-speed flux model still give Fick's law, with diffusivity \(v\lambda/2\), at every point of such a channel, and what does the law then say about the current?

**Answer.** One argument for diffusion is that many collisions make the velocity distribution nearly symmetric, so that a small imbalance follows the density gradient. That argument needs a long channel. The flux model does not use it. Its two velocities have equal squares, so the density alone fixes the momentum flux, and reversals remove momentum in proportion to the net flux. Together these tie the flux to the density gradient at any channel length. What a short channel changes is the importance of the ends: the density steps between the reservoirs and the channel, negligible in a long channel, become large compared with the drop inside.

## The model and its conventions

Let \(x\) run from the source end, \(x=0\), to the drain end, \(x=L\). Every carrier has \(x\)-velocity \(+v\) or \(-v\). "One-speed" therefore means one value of \(|v_x|\); a gas with one speed but many directions of motion is a different model, treated below. There is no field, no carrier is created or lost, and the state is steady.

The directed fluxes \(F_+\) and \(F_-\) are both counted as positive numbers. A flux is density times speed, so the right-movers have density \(F_+/v\) and the left-movers \(F_-/v\). The total density and the net flux to the right are

\[
n=\frac{F_++F_-}{v},\qquad F=F_+-F_- .
\]

The length \(\lambda\) is the mean path before a reversal of direction, so a carrier is reversed within \(dx\) with probability \(dx/\lambda\). This convention fixes the factor in the diffusivity. If each collision instead picks either direction with probability one half, only half of the collisions reverse the carrier. The mean path between collisions is then \(\Lambda=\lambda/2\), and the same diffusivity reads \(v\Lambda\).

## The mechanism: momentum balance closes by itself

Consider the \(x\)-momentum of the carriers, divided by their mass. Right-movers carry \(+v\) at the rate \(F_+\) through a plane. Left-movers carry \(-v\) in the negative direction, which also counts as positive transport to the right. The momentum flux is

\[
\Pi=vF_++vF_-=v^2n .
\]

This holds for any split between the two fluxes. If all carriers move right, \(\Pi=v^2n\); if half move each way, \(\Pi=v^2n\) again.

Reversals remove momentum. A right-mover that is reversed changes its velocity by \(-2v\), and such events occur at the rate \(F_+/\lambda\) per unit length. A reversed left-mover contributes \(+2v\), at the rate \(F_-/\lambda\). In steady state the gradient of the momentum flux equals the momentum supplied per unit length and time:

\[
\frac{d\Pi}{dx}=-\frac{2v}{\lambda}(F_+-F_-)=-\frac{2v}{\lambda}F .
\]

Inserting \(\Pi=v^2n\) and dividing by \(2v/\lambda\) gives

\[
F=-D\frac{dn}{dx},\qquad D=\frac{v\lambda}{2}. \tag{1}
\]

The channel length has not entered. In a general gas the momentum balance contains a second velocity moment that must be approximated in terms of \(n\), and near-isotropy is what justifies the approximation. Here that moment is \(v^2n\) identically.

## The same result from counting carriers

Over a slice \(dx\), the right-going flux loses \(F_+dx/\lambda\) and gains \(F_-dx/\lambda\):

\[
\frac{dF_+}{dx}=-\frac{F_+-F_-}{\lambda}. \tag{2}
\]

The left-going flux enters the slice at \(x+dx\) and leaves at \(x\), so

\[
F_-(x)=F_-(x+dx)-\frac{F_-}{\lambda}dx+\frac{F_+}{\lambda}dx .
\]

Moving \(F_-(x+dx)\) to the left side and dividing by \(-dx\) gives

\[
\frac{dF_-}{dx}=-\frac{F_+-F_-}{\lambda}. \tag{3}
\]

The difference of (2) and (3) is \(dF/dx=0\): carriers are conserved. Their sum is \(v\,dn/dx=-2F/\lambda\), which is (1).

Two fluxes hold as much information as the pair \((n,F)\). Solving the definitions for the fluxes and then using (1) gives

\[
F_\pm=\frac{vn\pm F}{2}=\frac v2\left(n\mp\frac{\lambda}{2}\frac{dn}{dx}\right). \tag{4}
\]

This looks like the first two terms of an expansion in \(\lambda\) times a gradient, but no later terms have been dropped. The second term may be as large as the first. If nothing enters from the right, \(F_-=0\) at \(x=L\), the two terms are equal there, and (1) still holds.

## What injection fixes

Equation (1) relates a flux to a slope and determines neither. The contacts supply the missing data. The source sends in \(F_+(0)=a\) and the drain sends in \(F_-(L)=b\). The outgoing fluxes \(F_-(0)\) and \(F_+(L)\) depend on what happens inside. From (4), the known data are mixtures of density and flux:

\[
a=\frac{v\,n(0)+F}{2},\qquad b=\frac{v\,n(L)-F}{2}. \tag{5}
\]

Hence \(v\,n(0)=2a-F\) and \(v\,n(L)=2b+F\), and subtraction gives

\[
v[n(0)-n(L)]=2(a-b)-2F .
\]

Since \(F\) and \(\lambda\) are constant, (1) makes the density a straight line, so \(v[n(0)-n(L)]=2FL/\lambda\). Equating the two expressions and dividing by 2,

\[
F\left(1+\frac L\lambda\right)=a-b
\quad\Longrightarrow\quad
F=\frac{\lambda}{\lambda+L}(a-b). \tag{6}
\]

The factor \(T=\lambda/(\lambda+L)\) is the transmission: with \(b=0\), it is the fraction of injected carriers that reach the drain.

It helps to name the reservoir densities \(n_s=2a/v\) and \(n_d=2b/v\). Each is the density of a reservoir whose two directed fluxes both equal the one it injects. Equation (5) becomes

\[
n_s-n(0)=\frac Fv,\qquad n(L)-n_d=\frac Fv. \tag{7}
\]

The density jumps by \(F/v\) at each end. The slope inside is \(2F/(v\lambda)\) in size, so each jump equals the drop along an extra length \(\lambda/2\). In terms of reservoir densities,

\[
F=D\,\frac{n_s-n_d}{L+\lambda}. \tag{8}
\]

For \(L\gg\lambda\) the added length is negligible, and the familiar \(D(n_s-n_d)/L\) returns. For \(L\ll\lambda\) the flux tends to \(a-b\), its ballistic value. If \(\lambda\) grows at fixed \(L\), the diffusivity grows without limit while the slope falls to zero, and their product stays finite. At the ballistic limit itself, (1) is an infinite coefficient times a vanishing slope, and the boundary data alone set the flux.

Diffusion theory appears to fail in a short channel when the reservoir densities are imposed as the end densities. That gives

\[
F_{\rm false}=D\frac{n_s-n_d}{L}
=\frac{v\lambda}{2L}\,\frac{2(a-b)}{v}
=\frac{\lambda}{L}(a-b), \tag{9}
\]

which exceeds the ballistic flux whenever \(L<\lambda\). The fault lies in omitting the jumps (7), since (1) was used in (6) and (9) alike.

The local law also survives a reversal length that varies along the channel, because (2) and (3) are local. With \(\lambda(x)\), integrating \(v\,dn/dx=-2F/\lambda(x)\) replaces \(L/\lambda\) in (6) by \(\int_0^L dx/\lambda(x)\).

## Following single carriers

The result can be checked without the flux equations. Let 400,000 carriers enter one end, give each an exponentially distributed free path of mean \(\lambda\), reverse it, and repeat until it leaves. Per injected carrier, the number of crossings of a plane, counted in both directions, is \(F_++F_-=vn\) in units of the injected flux. Counts at \(0.1L\) and \(0.9L\) give the density slope, and the fraction leaving at the far end gives the flux.

- For \(L/\lambda=0.184\), the flights give \(T=0.8447\) and \(D/(v\lambda)=0.4985\).
- For \(L/\lambda=1\), they give \(0.5003\) and \(0.5005\).
- For \(L/\lambda=4\), they give \(0.1992\) and \(0.4997\).

Equation (6) predicts transmissions of 0.8446, 0.5000 and 0.2000, and (1) predicts 0.5 for the second number each time. The ratio shows no trend with channel length beyond the scatter of the counts.

## Numbers for a short channel

Below threshold, the current of a transistor is carried mainly by diffusion over the top of a barrier, and the gas there is dilute. This is the natural place for a field-free model. Take the barrier top of an InGaAs quantum-well transistor as flat over \(L=30\) nm, with rough typical values: mass \(0.045\,m_0\), mobility \(\mu=8000\) cm²/Vs, 300 K. The source reservoir density is chosen as \(n_s=1.0\times10^{10}\) cm⁻². The drain voltage is 50 mV, and it is assumed to drop outside the flat region.

The gas has a spread of velocities, which the model replaces by the thermal mean of \(|v_x|\):

\[
v=2\int_0^\infty u\sqrt{\frac{m}{2\pi kT}}\,e^{-mu^2/2kT}du
=2\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=\sqrt{\frac{2kT}{\pi m}} .
\]

This is \(2.536\times10^7\) cm/s. With it, \(a=vn_s/2\) is the thermal flux of a reservoir in one direction. The Einstein relation for a dilute gas gives

\[
D=\mu\frac{kT}{q}=8000\times0.02585=206.8\ \text{cm}^2/\text{s},
\]

and the reversal length follows from \(D=v\lambda/2\):

\[
\lambda=\frac{2D}{v}=\frac{2\times206.8}{2.536\times10^7}\ \text{cm}=163.1\ \text{nm}.
\]

The channel is less than a fifth of this length, and \(T=163.1/193.1=0.845\).

The drain reservoir is lower by the factor \(e^{-50/25.85}\), so \(n_d=1.446\times10^9\) cm⁻². The injected fluxes are \(a=1.268\times10^{17}\) and \(b=0.183\times10^{17}\) cm⁻¹s⁻¹, and

\[
F=0.8446\,(1.268-0.183)\times10^{17}=9.16\times10^{16}\ \text{cm}^{-1}\text{s}^{-1}.
\]

Multiplied by the electron charge, this is 1.47 µA/µm. The ballistic current is 1.74 µA/µm. Imposing the reservoir densities at the channel ends would give 9.45 µA/µm, larger than the ballistic value by the factor \(\lambda/L=5.44\).

Each density jump is \(F/v=3.61\times10^9\) cm⁻². The density just inside the source is therefore \(6.387\times10^9\) cm⁻², well below the reservoir's \(10^{10}\). Just inside the drain it is \(5.058\times10^9\) cm⁻², 3.5 times the drain reservoir value. Fick's law with these end densities gives

\[
206.8\times\frac{(6.387-5.058)\times10^9}{3.0\times10^{-6}}
=9.16\times10^{16}\ \text{cm}^{-1}\text{s}^{-1},
\]

the same flux as before. The carriers are far from isotropic: at the drain end the right-going flux is \(b+F=1.10\times10^{17}\) cm⁻¹s⁻¹, six times the left-going one.

## Where the exactness ends

**Many directions.** In a two-dimensional gas of speed \(s\), let isotropic collisions have mean free path \(\Lambda\), and let \(f(x,\theta)\) be the distribution over the angle \(\theta\) from the \(x\)-axis. With angle brackets for the average over \(\theta\), normalize \(f\) so that \(n=\langle f\rangle\) and \(F=s\langle f\cos\theta\rangle\). The steady transport equation is

\[
\cos\theta\,\frac{\partial f}{\partial x}=-\frac{f-n}{\Lambda}.
\]

Multiply by \(\cos\theta\) and average. The term with \(n\) vanishes because \(\langle\cos\theta\rangle=0\). Writing \(\langle f\cos^2\theta\rangle=Cn\),

\[
F=-s\Lambda\frac{d(Cn)}{dx}. \tag{10}
\]

If \(C\) were \(1/2\) everywhere, Fick's law would follow with \(D=s\Lambda/2\). But \(C\) varies. For carriers injected isotropically at the source alone, returning carriers at the source end favour grazing directions, along which the path through the scattering region is longer. This lowers \(C\) there.

To compare with the example, keep \(D\) and the mean \(|v_x|=2s/\pi\) equal to those of the two-velocity model. Then \(s\Lambda/2=(2s/\pi)\lambda/2\), so \(\lambda=\pi\Lambda/2\). A numerical solution of the transport equation at \(L/\lambda=0.184\) gives \(C=0.469\) at the source edge. At mid-channel, \(-F/(dn/dx)\) is \(0.73D\).

The reduction at mid-channel has a definite cause. Exchanging the two ends and adding the solutions gives a uniform isotropic gas, so \(C=1/2\) at the centre and \(C\) lies above \(1/2\) at the drain edge. Thus \(C\) rises overall along the channel. The product rule in (10) gives \(F=-s\Lambda(C\,n'+n\,C')\). At the centre, where \(C=1/2\), a ratio below \(D\) means \(C'>0\): part of the density slope offsets the rise of \(C\) and drives no flux. Fick's law is thus wrong by 27% of \(D\) at mid-channel, and by more towards the ends, yet the transmission is 0.830 against 0.845, a change of only −1.8%. A good transmission formula does not show that the local law is exact.

**Rapid change in time.** With time dependence, (2) and (3) become

\[
\frac1v\frac{\partial F_+}{\partial t}+\frac{\partial F_+}{\partial x}=-\frac F\lambda,\qquad
\frac1v\frac{\partial F_-}{\partial t}-\frac{\partial F_-}{\partial x}=\frac F\lambda .
\]

Subtracting the second from the first gives \((1/v)\,\partial F/\partial t+v\,\partial n/\partial x=-2F/\lambda\). Multiplying by \(\lambda/2\) and rearranging,

\[
F+\tau\frac{\partial F}{\partial t}=-D\frac{\partial n}{\partial x},\qquad \tau=\frac{\lambda}{2v}.
\]

For variation as \(e^{i\omega t}\), the coefficient is \(D/(1+i\omega\tau)\). Here \(\tau=0.322\) ps, and the coefficient has fallen to \(1/\sqrt2\) of its steady size at 0.495 THz. These are model values: \(\tau=D/v^2=(\pi/2)\,m\mu/q\), because \(v^2=(2/\pi)kT/m\). The momentum relaxation time \(m\mu/q\) of a thermal gas with this mobility is 0.205 ps. This puts the roll-off at 0.78 THz only for a nearly isotropic gas whose gradients are long compared with the mean free path. In the 30 nm channel, a thermal two-dimensional gas with this constant elastic collision time and alternating injection from the source keeps about 0.85 of its steady mid-channel coefficient at 0.78 THz and reaches \(1/\sqrt2\) near 1.4 THz. These figures belong to the centre: at 0.78 THz the ratio is about 0.68 at \(L/4\) and about 1.0 at \(3L/4\), so no single roll-off frequency describes the channel.

**A field.** Let a constant force \(qE\) push carriers towards the drain, and set \(\varepsilon=qE/kT\). Suppose the force turns left-movers back at an extra rate \(\varepsilon\) per unit length, with other reversals unchanged:

\[
\frac{dF_+}{dx}=\frac{dF_-}{dx}=-\frac{F_+}{\lambda}+\left(\frac1\lambda+\varepsilon\right)F_- .
\]

Equilibrium fixes the difference of the two reversal rates at \(\varepsilon\), though not how it is shared between them: with \(F_+=F_-\), both fluxes grow as \(e^{\varepsilon x}\), the Boltzmann factor. Putting \(F_+=F+F_-\) gives \(dF_-/dx=-F/\lambda+\varepsilon F_-\). For \(b=0\), the solution that vanishes at \(L\) is

\[
F_-=\frac{F}{\varepsilon\lambda}\left[1-e^{-\varepsilon(L-x)}\right].
\]

At the source, \(a=F+F_-(0)=F(1+\ell/\lambda)\), so

\[
T=\frac{\lambda}{\lambda+\ell},\qquad \ell=\frac{1-e^{-\varepsilon L}}{\varepsilon}.
\]

As \(\varepsilon\to0\), \(\ell\to L\) and (6) returns. A 10 mV tilt over the channel gives \(\ell=24.9\) nm and \(T=0.868\), 2.7% above the flat case. The local law changes more. Adding the two flux equations and using \(2F_-=vn-F\),

\[
v\frac{dn}{dx}=-\left(\frac2\lambda+\varepsilon\right)F+\varepsilon vn
\quad\Longrightarrow\quad
F=\frac{D}{1+\varepsilon\lambda/2}\left(\varepsilon n-\frac{dn}{dx}\right).
\]

There is now a drift term, and with \(\varepsilon\lambda/2=(10/25.85)(5.436)/2=1.05\) the diffusion coefficient is about half of \(D\). This halving and the 2.7% belong to the supposed split. Rates \(1/\lambda-\theta\varepsilon\) for right-movers and \(1/\lambda+(1-\theta)\varepsilon\) for left-movers give the same Boltzmann factor but the coefficient \(D/[1+(1-2\theta)\varepsilon\lambda/2]\); at \(\theta=1/4\) it is \(0.66D\) and \(T=0.93\). The right-movers' rate stays positive only for \(\theta<1/(\varepsilon\lambda)\), which is 0.48 here, so the symmetric split \(\theta=1/2\) that would restore \(D\) is not available at this tilt. The model does not accelerate its carriers. A thermal two-dimensional gas with a constant elastic collision time and the same mobility gains about 8% in transmission from this tilt.

## How far the example is from a device

The inputs are rough typical values for this kind of transistor, and the least certain is the mobility, a long-channel quantity used here to infer \(\lambda\). Halving it at fixed \(L\) and temperature lowers \(T\) to 0.731, by 13%. A real short barrier is also rounded, which breaks the flat-channel assumption. The barrier top lies 0.100 eV above the source Fermi level. For a parabolic barrier that falls by this amount at its two ends, 15 nm from the top, quantum transmission raises the collision-free thermal flux by about 10%. A flat-topped barrier with sharp edges acts the other way. A semiclassical estimate of tunnelling through a rectangular barrier gives only about 2%, and it omits the reflection of carriers just above the top. The exact transmission of a 30 nm rectangle of this height lowers the collision-free thermal flux by about 36%, and linear edges 15 nm wide added outside the flat top still lower it by about 15%. The sign and size of the quantum correction therefore depend on the shape of the barrier. These figures also place the band bottom of the contacts at the source Fermi level, 0.1 eV below the top, with no drain drop. A degenerate source has a deeper band bottom; at 0.2 eV below the top a parabola with the same 15 nm half-width, and hence a sharper curvature, gives about +24% (about +9% if the curvature is kept and the barrier widened), the rectangle about −48% and the linear edges about −19%.

Smaller effects are a nonparabolic band, which lowers the injection speed by about 4% for a rough parameter of 1.2 per eV, and degeneracy, which changes the injection speed by 0.3% and the Einstein ratio by 1%. The carriers' own density drop, with a rough gate capacitance of 1 µF/cm², shifts the potential by 0.2 mV, far below \(kT/q\). Keeping the thermal spread of speeds as well as all directions, with a constant elastic collision time set by the same mobility, lowers \(T\) to about 0.81, nearly 5% below the model, and puts \(-F/(dn/dx)\) at mid-channel near \(0.53D\). Rounding acts the other way and is larger: the same gas crossing the parabolic barrier above, treated classically, carries about 0.92 of the collision-free thermal flux. The flat model also assumes that a carrier entering the region of the drain drop never returns. If the 50 mV falls linearly over a further 5, 15 or 30 nm with the same collision time, the transmission of the thermal gas falls by about 1%, 3% or 6%. Energy loss to phonons is not resolved by a single \(\lambda\) and has not been sized. The current of 1.47 µA/µm is therefore a model value, uncertain by tens of per cent. The exactness of (1) belongs to the model's two velocities and does not transfer to the device. The remaining figures are in the numerical output.

## Computed results

```
channel length L = 30.0 nm
effective mass = 0.045 m0 (rough)
mobility = 8000 cm2/Vs (rough)
temperature = 300 K
thermal energy kT = 25.85 meV
source reservoir density = 1.000e+10 cm^-2
drain voltage = 50 mV
drain reservoir density = 1.446e+09 cm^-2
mean |v_x| = 2.536e+07 cm/s
diffusivity D = 206.8 cm2/s
backscattering length lam = 163.1 nm
L/lam = 0.1839
lam/L = 5.436
transmission lam/(lam+L) = 0.8446
effective length L+lam = 193.1 nm
source injected flux a = 1.268e+17 cm^-1 s^-1
drain injected flux b = 1.833e+16 cm^-1 s^-1
net flux F = 9.163e+16 cm^-1 s^-1
density jump F/v at each end = 3.613e+09 cm^-2
density at x = 0: 6.387e+09 cm^-2
density at x = L/2: 5.723e+09 cm^-2
density at x = L: 5.058e+09 cm^-2
current = 1.468 uA/um
ballistic current = 1.738 uA/um
false current, reservoir densities at ends = 9.449 uA/um
carrier flights, L/lam = 0.184: transmission 0.8447 (formula 0.8446), D/(v lam) 0.4985
carrier flights, L/lam = 1.000: transmission 0.5003 (formula 0.5000), D/(v lam) 0.5005
carrier flights, L/lam = 4.000: transmission 0.1992 (formula 0.2000), D/(v lam) 0.4997
all angles: transmission = 0.8296
all angles: transmission change = -1.78 %
all angles: local D / bulk D at mid-channel = 0.728
all angles: mean cos^2 at source edge = 0.4691 (isotropic 0.5)
relaxation time lam/(2v) = 0.322 ps
frequency where omega*tau = 1: 0.495 THz
size of alternating D / steady D there = 0.7071
tilt = 10 mV, effective length ell = 24.88 nm
transmission with tilt = 0.8676
degeneracy: injection speed change = 0.30 %
degeneracy: Einstein ratio change = 1.03 %
nonparabolicity parameter = 1.2 per eV (rough)
nonparabolicity: injection speed change = -3.69 %
barrier top above source Fermi level = 0.1001 eV
tunnelling / thermal flux, rectangular barrier = 1.93 %
quantum flux change, rounded barrier = 10.05 %
gate capacitance = 1.0 uF/cm2 (rough)
potential from carriers' own density drop = 0.213 mV
transmission if mobility is halved = 0.7310
```
